# Negative high-frequency conductivity of a dc-biased miniband: test program

```python
# Result under test: for a cosine miniband with one relaxation time tau,
#   Re sigma(omega) = sigma0 (1 + w^2 - b^2) / ((1 + b^2 - w^2)^2 + 4 w^2),
# which is negative exactly when omega^2 < omega_B^2 - 1/tau^2.
# b = omega_B tau, w = omega tau, omega_B = e F d / hbar (Bloch frequency),
# F = dc field, d = period, sigma0 = low-field dc conductivity.
# Ac fields vary as exp(-i omega t). Time in the kinetic solver is in units of tau.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import iv

q, hbar, m_e, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0


def sigma_formula(b, w):
    """Derived complex conductivity divided by sigma0."""
    return (1 - b**2 - 1j*w) / ((1 + b**2) * ((1 - 1j*w)**2 + b**2))


def real_formula(b, w):
    return (1 + w**2 - b**2) / ((1 + b**2 - w**2)**2 + 4*w**2)


# ---------- symbolic check of the real part from the linearized moments ----------
B, W = sp.symbols('B W', positive=True)
moment_matrix = sp.Matrix([[1 - sp.I*W, -B], [B, 1 - sp.I*W]])
drive = sp.Matrix([1/(1 + B**2), -B/(1 + B**2)])
response = moment_matrix.LUsolve(drive)[0]
real_part = (response + response.subs(sp.I, -sp.I)) / 2
U = B**2 - 1 - W**2
assert sp.simplify(real_part + U/(U**2 + 4*B**2)) == 0

# ---------- direct solution of the kinetic equation on a k grid ----------
NK = 32
theta = 2*np.pi*np.arange(NK)/NK            # theta = k d
wave_numbers = np.fft.fftfreq(NK, 1/NK)
wave_numbers[NK//2] = 0
derivative = np.real(np.fft.ifft(1j*wave_numbers[:, None]
                                 * np.fft.fft(np.eye(NK), axis=0), axis=0))


def kinetic_response(b, w, amplitude, velocity, f_eq):
    """Fundamental Fourier component of mean velocity / ac amplitude."""
    period = 2*np.pi/w
    n_steps = int(np.ceil(period/0.02))
    dt = period/n_steps
    warm = int(np.ceil(25/period))

    def rate(t, f):
        return -(b + amplitude*np.cos(w*t))*(derivative @ f) - (f - f_eq)

    f, total = f_eq.copy(), 0j
    for step in range((warm + 1)*n_steps):
        t = step*dt
        if step >= warm*n_steps:
            total += (velocity @ f)*np.exp(1j*w*t)
        k1 = rate(t, f)
        k2 = rate(t + dt/2, f + dt/2*k1)
        k3 = rate(t + dt/2, f + dt/2*k2)
        k4 = rate(t + dt, f + dt*k3)
        f = f + dt/6*(k1 + 2*k2 + 2*k3 + k4)
    return 2*total/(n_steps*amplitude)


# ---------- example inputs (rough typical GaAs/AlGaAs values) ----------
well, barrier, height = 4.0, 3.0, 0.25       # nm, nm, eV
mass, mass_barrier = 0.067, 0.092            # units of m_e
tau, temperature = 0.2e-12, 300.0            # s, K
density, field = 1e22, 1.5e6                 # m^-3, V/m
eps_r, heat_capacity = 13.0, 1.7e6           # 1, J/(m^3 K)
ac_field = 5e5                               # V/m, for saturation
period_nm = well + barrier
d = period_nm*1e-9
kT = const.k*temperature/q                   # eV
kin = hbar**2/(2*mass*m_e*q)*1e18            # eV nm^2


# ---------- miniband from plane waves, checked by Kronig-Penney ----------
def hamiltonian(phase, cut):
    m = np.arange(-cut, cut + 1)
    diff = m[:, None] - m[None, :]
    potential = height*barrier/period_nm*np.sinc(diff*barrier/period_nm)
    return potential + np.diag(kin*((phase + 2*np.pi*m)/period_nm)**2)


def kp_edge(target, m_bar):
    """Lowest energy (eV) at which the Kronig-Penney function hits target."""
    def func(E):
        qw = np.sqrt(E/kin)
        kb = np.sqrt((height - E)/kin*m_bar/mass)
        eta = kb*mass/(qw*m_bar)
        return (np.cos(qw*well)*np.cosh(kb*barrier) - target
                + 0.5*(eta - 1/eta)*np.sin(qw*well)*np.sinh(kb*barrier))
    grid = np.linspace(1e-4, height - 1e-4, 2000)
    values = func(grid)
    i = np.where(values[:-1]*values[1:] < 0)[0][0]
    return brentq(func, grid[i], grid[i + 1])


bottom = np.linalg.eigvalsh(hamiltonian(0.0, 20))[0]
edge = np.linalg.eigvalsh(hamiltonian(np.pi, 20))
width, gap = edge[0] - bottom, edge[1] - edge[0]
width_kp = kp_edge(-1, mass) - kp_edge(1, mass)
assert abs(width - width_kp) < 1e-4
width_heavy = kp_edge(-1, mass_barrier) - kp_edge(1, mass_barrier)

# ---------- example: derived quantities ----------
a = width/(2*kT)
C0 = iv(1, a)/iv(0, a)
f_eq = np.exp(a*np.cos(theta))
f_eq /= f_eq.sum()
assert abs(f_eq @ np.cos(theta) - C0) < 1e-10
omega_B = q*field*d/hbar
b = omega_B*tau
v0 = width*q*d/(2*hbar)
sigma0 = density*q**2*d**2*width*q*tau*C0/(2*hbar**2)
threshold = hbar/(q*d*tau)
to_THz = 1/(2*np.pi*tau*1e12)                # w -> frequency in THz
w_cut = np.sqrt(b**2 - 1)
assert b > 1 + np.sqrt(2)
w_peak = np.sqrt(b**2 - 1 - 2*b)

# ---------- tests of the conductivity against the kinetic equation ----------
sine = np.sin(theta)
max_error = 0.0
for bb, ww in [(b, 0.5), (b, w_peak), (b, b), (b, 1.6*b), (0.8, 0.3), (0.8, 1.0),
               (1.5, 0.7)]:
    numeric = kinetic_response(bb, ww, 1e-3, sine, f_eq)/C0
    max_error = max(max_error, abs(numeric - sigma_formula(bb, ww)))
    assert abs(numeric - sigma_formula(bb, ww)) < 1e-5
    assert (numeric.real < 0) == (ww**2 < bb**2 - 1)

    def dc_curve(x):
        return quad(lambda s: np.exp(-s)*np.sin(x*s), 0, 50, limit=300)[0]
    difference = (dc_curve(bb + ww) - dc_curve(bb - ww))/(2*ww)
    assert abs(difference - numeric.real) < 1e-5

w_cut_kinetic = brentq(lambda w: kinetic_response(b, w, 1e-3, sine, f_eq).real,
                       0.85*w_cut, 1.15*w_cut, xtol=1e-5)
assert abs(w_cut_kinetic/w_cut - 1) < 1e-4

found = minimize_scalar(lambda w: sigma_formula(b, w).real,
                        bounds=(0.01, w_cut), method='bounded',
                        options={'xatol': 1e-8})
assert abs(found.x - w_peak) < 1e-4 and abs(found.fun + 1/(4*b)) < 1e-9

# ---------- optical gain at the peak ----------
omega_peak = w_peak/tau
sigma_peak = sigma0*sigma_formula(b, w_peak)
index = np.sqrt(eps_r + 1j*sigma_peak/(omega_peak*eps0))
gain = -2*omega_peak/const.c*index.imag
gain_weak = -sigma_peak.real/(eps0*const.c*np.sqrt(eps_r))
assert gain > 0

# ---------- neglected: non-cosine band ----------
band = np.array([np.linalg.eigvalsh(hamiltonian(t if t <= np.pi else t - 2*np.pi,
                                                20))[0] for t in theta])
orders = np.arange(1, 9)
A = np.array([-2/NK*np.sum(band*np.cos(l*theta)) for l in orders])
f_band = np.exp(-(band - band.min())/kT)
f_band /= f_band.sum()
C_band = np.array([f_band @ np.cos(l*theta) for l in orders])


def band_real(w):
    return np.sum(orders**2*A/A[0]*C_band*real_formula(orders*b, w))


w_cut_band = brentq(band_real, 0.6*w_cut, 1.4*w_cut)
velocity_band = sum(l*A[l - 1]/A[0]*np.sin(l*theta) for l in orders)
assert abs(kinetic_response(b, w_cut_band, 1e-3, velocity_band, f_band).real) < 1e-4

# ---------- neglected: separate velocity and energy relaxation ----------
gv, ge = 2.0, 1.0                            # rates in units of 1/tau


def two_time_real(w):
    dc = np.linalg.solve([[gv, -b], [b, ge]], [0, ge])
    ac = np.linalg.solve(np.array([[gv - 1j*w, -b], [b, ge - 1j*w]]),
                         np.array([dc[1], -dc[0]], dtype=complex))
    return ac[0].real


w_cut_two = brentq(two_time_real, 0.1, 2*b)
assert abs(w_cut_two**2 - (b**4 - gv**2*ge**2)/(gv**2 + b**2)) < 1e-8

# ---------- neglected: Fermi statistics ----------
states = mass*m_e*kT*q/(np.pi*hbar**2)       # per area and period
shape = a*(1 - np.cos(theta))


def sheet_excess(mu):
    return states*np.mean(np.log1p(np.exp(mu - shape))) - density*d


mu = brentq(sheet_excess, -30, 20)
f_fermi = np.log1p(np.exp(mu - shape))
C0_fermi = f_fermi @ np.cos(theta)/f_fermi.sum()


# ---------- neglected: transfer to higher minibands in one Bloch cycle ----------
# The field is switched on and off abruptly. At 15 kV/cm this switching, not
# tunnelling at the zone edge, causes nearly all of the transfer.
def leakage(F, n_steps=4000):
    dt = 2*np.pi*hbar/(q*F*d)/n_steps
    state = np.linalg.eigh(hamiltonian(0.0, 7))[1][:, 0].astype(complex)
    for i in range(n_steps):
        E, vec = np.linalg.eigh(hamiltonian(2*np.pi*(i + 0.5)/n_steps, 7))
        state = vec @ (np.exp(-1j*E*q*dt/hbar)*(vec.T @ state))
    final = np.linalg.eigh(hamiltonian(2*np.pi, 7))[1][:, 0]
    return 1 - abs(final @ state)**2


leak, leak_strong = leakage(field), leakage(5e7)
assert leak < 0.01 and leak_strong > 10*leak

# ---------- neglected: finite ac amplitude, heating, domains ----------
amp = q*ac_field*d*tau/hbar
saturated = kinetic_response(b, w_peak, amp, sine, f_eq).real/C0
saturation = saturated/real_formula(b, w_peak)
drift = v0*C0*b/(1 + b**2)
heating = density*q*drift*field/heat_capacity
S_dc, C_dc = C0*b/(1 + b**2), C0/(1 + b**2)
coupling = sigma0*tau/(eps0*eps_r*C0)
stability = np.array([[-1, b, C_dc], [-b, -1, -S_dc], [-coupling, 0, 0]])
eigenvalues = np.linalg.eigvals(stability)
growth = eigenvalues[np.argmax(eigenvalues.real)]
sigma_dc = sigma0*real_formula(b, 0.0)
growth_static = -sigma_dc*tau/(eps0*eps_r)
assert abs(growth.imag) < 1e-10 and growth.real > 0
assert abs(growth.real/growth_static - 1) < 0.15
growth_time = tau/growth.real

# ---------- output ----------
print(f"well, barrier, period: {well:.1f}, {barrier:.1f}, {period_nm:.1f} nm")
print(f"barrier height: {height:.2f} eV; mass: {mass:.3f} m_e")
print(f"relaxation time: {tau*1e12:.2f} ps; temperature: {temperature:.0f} K")
print(f"density: {density*1e-6:.1e} cm^-3; relative permittivity: {eps_r:.1f}")
print(f"dc field: {field*1e-5:.1f} kV/cm")
print(f"miniband width: {width*1e3:.2f} meV (Kronig-Penney {width_kp*1e3:.2f} meV)")
print(f"gap to second miniband: {gap*1e3:.1f} meV")
print(f"a = width/(2kT): {a:.4f}; C0: {C0:.4f}")
print(f"threshold field for omega_B tau = 1: {threshold*1e-5:.3f} kV/cm")
print(f"omega_B tau: {b:.4f}")
print(f"Bloch frequency omega_B/2pi: {b*to_THz:.4f} THz")
print(f"cutoff omega tau: {w_cut:.4f}; frequency: {w_cut*to_THz:.4f} THz")
print(f"cutoff from kinetic equation: {w_cut_kinetic*to_THz:.4f} THz")
print(f"largest error of sigma/sigma0 against kinetic equation: {max_error:.1e}")
print(f"v0: {v0*100:.3e} cm/s; dc drift velocity: {drift*100:.3e} cm/s")
print(f"sigma0: {sigma0/100:.4f} S/cm")
print(f"dc differential conductivity: {sigma_dc/100:.4f} S/cm")
print(f"peak-gain omega tau: {w_peak:.4f}; frequency: {w_peak*to_THz:.4f} THz")
print(f"Re sigma at peak gain: {sigma_peak.real/100:.4f} S/cm")
print(f"Im sigma at peak gain: {sigma_peak.imag/100:.4f} S/cm")
for f_THz in (0.5, 1.0, 2.0, b*to_THz, 4.0):
    value = sigma0*real_formula(b, f_THz/to_THz)/100
    print(f"Re sigma at {f_THz:.3f} THz: {value:+.4f} S/cm")
print(f"power gain at peak: {gain/100:.2f} cm^-1 (weak limit {gain_weak/100:.2f} cm^-1)")
print("Sizes of neglected effects:")
print(f"eFd/width: {field*d/width:.3f}; hbar/(tau width): {hbar/(tau*q*width):.3f}")
print(f"second/first band harmonic: {A[1]/A[0]:+.4f}")
print(f"cutoff with full band shape: {w_cut_band*to_THz:.4f} THz")
print(f"width with barrier mass {mass_barrier:.3f} m_e: {width_heavy*1e3:.2f} meV")
print(f"velocity, energy times: {tau/gv*1e12:.2f}, {tau/ge*1e12:.2f} ps")
print(f"cutoff with these two times: {w_cut_two*to_THz:.4f} THz")
print(f"relative change of C0 by Fermi statistics: {C0_fermi/C0 - 1:+.2e}")
print(f"population outside miniband after one abruptly switched Bloch cycle: {leak:.1e}")
print(f"same at {5e7*1e-5:.0f} kV/cm: {leak_strong:.2f}")
print(f"ac amplitude for saturation: {ac_field*1e-5:.1f} kV/cm")
print(f"Re sigma at that amplitude / small-signal value: {saturation:.3f}")
print(f"heat capacity: {heat_capacity*1e-6:.1f} J/(cm^3 K)")
print(f"lattice heating without cooling: {heating*1e-6:.1f} K/us")
print(f"domain growth time: {growth_time*1e12:.2f} ps")
print(f"domain growth time, eps/|sigma(0)|: {tau/growth_static*1e12:.2f} ps")
print(f"drift length in one growth time: {drift*growth_time*1e9:.0f} nm")
print("all tests passed")
```

It prints:

```
well, barrier, period: 4.0, 3.0, 7.0 nm
barrier height: 0.25 eV; mass: 0.067 m_e
relaxation time: 0.20 ps; temperature: 300 K
density: 1.0e+16 cm^-3; relative permittivity: 13.0
dc field: 15.0 kV/cm
miniband width: 57.40 meV (Kronig-Penney 57.40 meV)
gap to second miniband: 147.9 meV
a = width/(2kT): 1.1102; C0: 0.4841
threshold field for omega_B tau = 1: 4.702 kV/cm
omega_B tau: 3.1905
Bloch frequency omega_B/2pi: 2.5389 THz
cutoff omega tau: 3.0297; frequency: 2.4110 THz
cutoff from kinetic equation: 2.4110 THz
largest error of sigma/sigma0 against kinetic equation: 2.3e-07
v0: 3.052e+07 cm/s; dc drift velocity: 4.217e+06 cm/s
sigma0: 5.0354 S/cm
dc differential conductivity: -0.3698 S/cm
peak-gain omega tau: 1.6728; frequency: 1.3311 THz
Re sigma at peak gain: -0.3946 S/cm
Im sigma at peak gain: -0.2474 S/cm
Re sigma at 0.500 THz: -0.3752 S/cm
Re sigma at 1.000 THz: -0.3886 S/cm
Re sigma at 2.000 THz: -0.2947 S/cm
Re sigma at 2.539 THz: +0.1207 S/cm
Re sigma at 4.000 THz: +0.2705 S/cm
power gain at peak: 40.70 cm^-1 (weak limit 41.23 cm^-1)
Sizes of neglected effects:
eFd/width: 0.183; hbar/(tau width): 0.057
second/first band harmonic: -0.1156
cutoff with full band shape: 2.4009 THz
width with barrier mass 0.092 m_e: 39.43 meV
velocity, energy times: 0.10, 0.20 ps
cutoff with these two times: 2.1092 THz
relative change of C0 by Fermi statistics: -3.70e-03
population outside miniband after one abruptly switched Bloch cycle: 1.1e-06
same at 500 kV/cm: 0.54
ac amplitude for saturation: 5.0 kV/cm
Re sigma at that amplitude / small-signal value: 0.847
heat capacity: 1.7 J/(cm^3 K)
lattice heating without cooling: 59.6 K/us
domain growth time: 3.17 ps
domain growth time, eps/|sigma(0)|: 3.11 ps
drift length in one growth time: 134 nm
all tests passed
```
